# Oscillator-strength moments of hydrogen 1s by commutators and recursion

## A single frequency first

Atomic units are used in the algebra. Consider a particle of unit mass on a spring, $H=p^2/2+\omega_0^2z^2/2$, with ground state $\psi_0\propto e^{-\omega_0z^2/2}$. The function $z\psi_0$ is proportional to the first excited state, so the dipole operator connects the ground state to one level, at excitation energy $\omega_0$. The squared matrix element is $\langle z^2\rangle=1/(2\omega_0)$, and the oscillator strength is $f=2\omega_0\cdot 1/(2\omega_0)=1$. Every moment $\sum_n f_n\omega_n^k$ is therefore $\omega_0^k$. In operator form,

$$(H-E_0)\,z\psi_0=\omega_0\,z\psi_0. \tag{1}$$

In hydrogen, $H-E_0$ changes the shape of $z\psi$ instead of multiplying it by a number. The strength is then spread over many energies, and the moments follow from the functions that $H-E_0$ and its inverse make out of $z\psi$.

## Definitions and closure

Take a nonrelativistic hydrogen atom with a fixed point nucleus,

$$H=\frac{p^2}{2}+V,\quad V=-\frac1r,\quad E_0=-\frac12,\quad \psi=\frac{e^{-r}}{\sqrt\pi}. \tag{2}$$

With $\omega_n=E_n-E_0$ and $z_n=\langle n|z|0\rangle$, define

$$f_n=2\omega_n|z_n|^2,\qquad S(k)=\sum_n f_n\omega_n^k, \tag{3}$$

where the sum includes an integral over the continuum. Since $z\psi$ has angular momentum $l=1$, only p states contribute. Inserting $f_n$ and using completeness gives

$$S(k)=2\sum_n\omega_n^{k+1}|z_n|^2=2\langle z\psi|(H-E_0)^{k+1}|z\psi\rangle. \tag{4}$$

The lowest p level is $-1/8$, so $\omega_n\ge 3/8$. Negative powers of $H-E_0$ are thus bounded operators on p functions, and all moments with $k\le-1$ are finite. Positive powers weight high energies and need care at the nucleus.

## Four moments from commutators

**$S(-1)$.** The power in (4) is zero, so $S(-1)=2\langle z^2\rangle=\tfrac23\langle r^2\rangle$. With $\langle r^2\rangle=4\int_0^\infty r^4e^{-2r}dr=4\cdot24/32=3$,

$$S(-1)=2. \tag{5}$$

**$S(0)$.** From $[p_z,z]=-i$,

$$[H,z]=\tfrac12\left(p_z[p_z,z]+[p_z,z]p_z\right)=-ip_z. \tag{6}$$

Expanding the double commutator gives $[z,[H,z]]=2zHz-z^2H-Hz^2$. Its ground-state mean is $2\langle z(H-E_0)z\rangle$, which is $S(0)$ by (4). By (6) it is also $-i[z,p_z]=-i\cdot i=1$. Hence

$$S(0)=1. \tag{7}$$

**$S(1)$.** The matrix element of (6) between $\langle n|$ and $|0\rangle$ is $\omega_nz_n=-i\langle n|p_z|0\rangle$. Therefore $S(1)=2\sum_n\omega_n^2|z_n|^2=2\langle p_z^2\rangle$. Because $|\nabla\psi|=\psi$, $\langle p^2\rangle=\int|\nabla\psi|^2d^3r=1$, and each direction carries one third:

$$S(1)=\tfrac23. \tag{8}$$

**$S(2)$.** In the same way $S(2)=2\sum_n\omega_n|\langle n|p_z|0\rangle|^2=2\langle p_z(H-E_0)p_z\rangle$, which is the mean of $[p_z,[H,p_z]]$. For a smooth potential $[H,p_z]=[V,p_z]=i\,\partial_zV$, and $[p_z,i\,\partial_zV]=i(-i)\partial_z^2V=\partial_z^2V$. This suggests

$$S(2)=\langle\partial_z^2V\rangle=\tfrac13\langle\nabla^2V\rangle, \tag{9}$$

the last form holding when the density and the potential are both spherical, since $\partial_x^2V$, $\partial_y^2V$ and $\partial_z^2V$ then have equal means. For the Coulomb potential $\nabla^2V$ vanishes away from the nucleus, so the whole value comes from the point $r=0$. To give it a meaning, replace $V$ in (9) by $V_a=-(r^2+a^2)^{-1/2}$, keeping the hydrogen density. Then $V_a'=r(r^2+a^2)^{-3/2}$ and

$$\nabla^2V_a=\frac1{r^2}\frac{d}{dr}\left(r^2V_a'\right)=\frac{3a^2}{(r^2+a^2)^{5/2}}. \tag{10}$$

With $r=at$ the mean becomes

$$\tfrac13\langle\nabla^2V_a\rangle=4\int_0^\infty\frac{t^2e^{-2at}}{(1+t^2)^{5/2}}dt\;\to\;4\left[\frac{t^3}{3(1+t^2)^{3/2}}\right]_0^\infty=\frac43 \tag{11}$$

as $a\to0$. This equals $\tfrac{4\pi}{3}|\psi(0)|^2$: the second moment measures the electron density at the nucleus. Since $\psi$ is not an eigenstate for $V_a$, (11) fixes the meaning of (9) but does not prove it for the point nucleus. The proof is given at (23).

## One operator for all moments

Write $F=z\psi$. Applying (6) to $\psi$, with $-ip_z=-\partial_z$, gives

$$(H-E_0)F=-\partial_z\psi=\frac{z}{r}\psi=\frac Fr. \tag{12}$$

Now multiply $F$ by a radial function $P(r)$. The product rule for the Laplacian gives

$$(H-E_0)(PF)=P\,\frac Fr-\frac12F\,\nabla^2P-\nabla P\cdot\nabla F. \tag{13}$$

Here $\nabla^2P=P''+2P'/r$. Since $F\propto re^{-r}\cos\theta$, also $\nabla P\cdot\nabla F=P'\partial_rF=P'(1/r-1)F$. Collecting terms,

$$(H-E_0)(PF)=(DP)F,\qquad DP=-\frac12P''+\left(1-\frac2r\right)P'+\frac Pr. \tag{14}$$

On a power, the terms in $r^{n-1}$ have coefficient $n+1$ and those in $r^{n-2}$ have $-\tfrac12n(n-1)-2n$:

$$D\,r^n=(n+1)r^{n-1}-\frac{n(n+3)}2r^{n-2}. \tag{15}$$

Inverse powers of $H-E_0$ require $D^{-1}$. Set $n=m+1$ in (15), solve for $r^m$, and apply $D^{-1}$:

$$D^{-1}r^m=\frac1{m+2}\left[r^{m+1}+\frac{(m+1)(m+4)}2D^{-1}r^{m-1}\right],\qquad D^{-1}r^{-1}=1. \tag{16}$$

The starting value is (15) with $n=0$. For $m\ge0$ the recursion yields polynomials, and a polynomial times $F$ is regular and square integrable. Another acceptable solution would differ from it by a p function annihilated by $H-E_0$, which does not exist because $H-E_0\ge3/8$ there.

Let $P_0=1$ and $DP_{j+1}=P_j$. The case $m=0$ gives

$$P_1=D^{-1}1=\tfrac12(r+2)=1+\tfrac r2. \tag{17}$$

The case $m=1$ gives $D^{-1}r=\tfrac13(r^2+5P_1)$. Hence

$$P_2=D^{-1}\left(1+\tfrac r2\right)=P_1+\tfrac16(r^2+5P_1)=\tfrac{11}6+\tfrac{11}{12}r+\tfrac16r^2. \tag{18}$$

## The moments of negative order

The integrals needed are, with angular factor $\int\cos^2\theta\,d\Omega=4\pi/3$,

$$J_m=\langle z^2r^m\rangle=\frac43\int_0^\infty r^{m+4}e^{-2r}dr=\frac43\,\frac{(m+4)!}{2^{m+5}},\qquad m\ge-4. \tag{19}$$

Thus $J_0=1$, $J_1=5/2$, $J_2=15/2$ and $J_3=105/4$. Since $H-E_0$ is Hermitian, its inverse powers in (4) may be shared between the two sides.

For $k=-2$ one inverse acts on the right:

$$S(-2)=2\langle F|P_1F\rangle=2\left(J_0+\tfrac12J_1\right)=2\left(1+\tfrac54\right)=\tfrac92. \tag{20}$$

For $k=-3$ one inverse acts on each side:

$$S(-3)=2\langle P_1F|P_1F\rangle=2\left(J_0+J_1+\tfrac14J_2\right)=2\left(1+\tfrac52+\tfrac{15}8\right)=\tfrac{43}4. \tag{21}$$

For $k=-4$ the product is $P_1P_2=\tfrac{11}6+\tfrac{11}6r+\tfrac58r^2+\tfrac1{12}r^3$, where $\tfrac58=\tfrac16+\tfrac{11}{24}$. Therefore

$$S(-4)=2\left(\tfrac{11}6+\tfrac{55}{12}+\tfrac{75}{16}+\tfrac{35}{16}\right)=2\cdot\tfrac{319}{24}=\tfrac{319}{12}. \tag{22}$$

The moment $S(-2)$ is the static dipole polarizability. A field $\mathcal F$ adds $\mathcal Fz$ to $H$, and the second-order energy is $-\mathcal F^2\sum_n|z_n|^2/\omega_n=-\tfrac12S(-2)\mathcal F^2$.

## The nucleus and the upper end of the list

The second moment can now be proved without a smoothed potential. Let $\chi=(H-E_0)F=F/r$, which is $e^{-r}\cos\theta/\sqrt\pi$. Then $S(2)=2\sum_n\omega_n|\langle n|\chi\rangle|^2$, which is twice the energy form

$$\int\left(\tfrac12|\nabla\chi|^2+(V-E_0)\chi^2\right)d^3r.$$

The form is finite, because $|\nabla\chi|$ grows only as $1/r$ at the origin. Integrate the gradient term by parts outside a sphere of radius $\varepsilon$. The surface term is $-\tfrac12\varepsilon^2\int\chi\,\partial_r\chi\,d\Omega$, which vanishes as $\varepsilon\to0$. What remains is $\langle\chi|(H-E_0)\chi\rangle$ with the operator applied pointwise. Equation (15) with $n=-1$ gives $D\,r^{-1}=r^{-3}$, so

$$S(2)=2\langle r^{-1}F|r^{-3}F\rangle=2J_{-4}=2\cdot\tfrac23=\tfrac43. \tag{23}$$

Moving one more factor to the right fails. Since $D\,r^{-3}=-2r^{-4}$, that step would give $2\langle F|{-2}r^{-4}F\rangle=-4J_{-4}=-8/3$, impossible for a sum of positive terms. The loss is a surface term. With $B=r^{-3}F$, Green's theorem outside the small sphere gives

$$\langle F|(H-E_0)B\rangle-\langle(H-E_0)F|B\rangle=\tfrac12\varepsilon^2\int(F\partial_rB-B\partial_rF)\,d\Omega. \tag{24}$$

Near the origin $F\approx r\cos\theta/\sqrt\pi$ and $B\approx r^{-2}\cos\theta/\sqrt\pi$. The bracket is $-3\cos^2\theta/(\pi\varepsilon^2)$, and the right side tends to $-2$. Twice this is $-4$, the difference between $-8/3$ and $4/3$.

The next moment, $S(3)$, is infinite. Consider a continuum p state with large momentum $q$ and energy $E=q^2/2$. Two applications of $H-E_0$ give $\omega^2z_E=\langle E|r^{-3}F\rangle$; the surface terms vanish because the p state goes to zero as $r$ at the origin. The overlap comes mainly from $r\sim1/q$, where the potential, of order $q$, is small beside the kinetic energy $q^2/2$. To leading order the radial function (times $r$) is then the free wave $u_E=\sqrt{2/(\pi q)}\,qr\,j_1(qr)$, normalized to $\delta(E-E')$. Writing $r^{-3}F=(2/\sqrt3)\,Y_{10}\,r^{-2}e^{-r}$,

$$\omega^2z_E\to\frac2{\sqrt3}\sqrt{\frac2{\pi q}}\int_0^\infty q\,j_1(qr)\,e^{-r}dr\to\frac2{\sqrt3}\sqrt{\frac2{\pi q}}, \tag{25}$$

because $j_1=-j_0'$ and so $\int_0^\infty j_1(x)dx=j_0(0)=1$. The strength density follows:

$$\frac{df}{dE}=2\omega|z_E|^2\to\frac{16}{3\pi q\,\omega^3}. \tag{26}$$

With $\omega\approx q^2/2$ this falls as $E^{-7/2}$. Since $dE=q\,dq$, the integrand of $S(3)$ tends to $16/(3\pi)$ per unit of $q$, and the integral grows linearly with its upper limit. For $S(2)$ the integrand falls as $q^{-2}$, so that integral converges. The limit (26) is approached slowly: the exact Coulomb strength is 0.74 of it at $q=10$ (1.4 keV) and 0.97 at $q=100$ (136 keV). These statements belong to the nonrelativistic Hamiltonian (2). About 8 % of $S(2)$ comes from $q>30$ (12 keV), and about 1.8 % from $q$ above the speed of light, 137 a.u., where (2) no longer describes the real atom. The value of $S(2)$ and the linear divergence of $S(3)$ are therefore properties of the model.

## Values and mean energies

A moment is converted by the factor $(27.2114\ \mathrm{eV})^k$. The last column is the part of each moment carried by the discrete lines. It was found by summing the strengths of the bound p states numerically up to principal quantum number 20000 and integrating those of the Coulomb continuum by quadrature.

| $k$ | $S(k)$, a.u. | $S(k)$, eV$^k$ | lines, % |
|---|---|---|---|
| 2 | 4/3 | 987.3 | 6.8 |
| 1 | 2/3 | 18.14 | 33.7 |
| 0 | 1 | 1 | 56.5 |
| −1 | 2 | 0.07350 | 71.7 |
| −2 | 9/2 | 0.006077 | 81.4 |
| −3 | 43/4 | $5.335\times10^{-4}$ | 87.7 |
| −4 | 319/12 | $4.848\times10^{-5}$ | 91.8 |

The ratio $S(k+1)/S(k)$ is the mean excitation energy with weights $f_n\omega_n^k$. The Cauchy–Schwarz inequality gives $S(k)^2\le S(k-1)S(k+1)$, so these means cannot fall as $k$ rises. From $k=-4$ to $k=1$ they are 11.00, 11.39, 12.09, 13.61, 18.14 and 54.42 eV. All lie above the first excitation energy, $\tfrac38\times27.2114=10.204$ eV, as a mean over $\omega_n\ge\omega_1$ must.

## Worked example: polarizability at 2 eV

Let the field be $\mathcal F\cos\omega t$, with perturbation $\mathcal Fz\cos\omega t$. Take out the factor $e^{-iE_0t}$ and let $d_n$ be the first-order amplitude of state $n$. It obeys $(i\partial_t-\omega_n)d_n=z_n\mathcal F\cos\omega t$, whose steady solution is

$$d_n=-\frac{z_n\mathcal F}2\left[\frac{e^{-i\omega t}}{\omega_n-\omega}+\frac{e^{i\omega t}}{\omega_n+\omega}\right]. \tag{27}$$

The induced dipole is $-2\,\mathrm{Re}\sum_nz_n^*d_n=\alpha(\omega)\mathcal F\cos\omega t$. Adding the two fractions gives

$$\alpha(\omega)=\sum_n\frac{f_n}{\omega_n^2-\omega^2}. \tag{28}$$

For $\omega<\omega_1=3/8$, use the identity

$$\frac1{\omega_n^2-\omega^2}=\frac1{\omega_n^2}+\frac{\omega^2}{\omega_n^4}+\frac{\omega^4}{\omega_n^4(\omega_n^2-\omega^2)}.$$

Replacing $\omega_n$ by $\omega_1$ in the last bracket can only increase that term. Hence

$$\alpha(\omega)=S(-2)+S(-4)\omega^2+R,\qquad0<R\le\frac{S(-4)\,\omega^4}{\omega_1^2-\omega^2}. \tag{29}$$

The static value is $4.5\times(0.529177\ \text{Å})^3=0.66683$ Å$^3$. From the table, $S(-4)/S(-2)=0.007978$ eV$^{-2}$. At a photon energy of 2 eV the second term is therefore a fraction $0.007978\times4=0.03191$ of the first, and

$$\alpha\approx0.66683\times1.03191=0.68811\ \text{Å}^3.$$

The bound on the remainder is

$$0.66683\times\frac{0.007978\times16}{10.204^2-4}=0.00085\ \text{Å}^3.$$

Evaluating (28) numerically, with the same lines and continuum as in the table, gives 0.68888 Å$^3$. The two-term value is low by 0.00077 Å$^3$, or 0.11 % of the full sum, and the error lies within the bound.

These digits belong to the fixed-nucleus model. A moving nucleus replaces the electron mass by the reduced mass $\mu$. Lengths then scale as $\mu^{-1}$ and energies as $\mu$, so by (4) $S(k)$ scales as $\mu^{k+1}\mu^{-2}=\mu^{k-1}$. The static term $S(-2)$ goes as $\mu^{-3}$, and the small term $S(-4)\omega^2$ at fixed $\omega$ as $\mu^{-5}$. For hydrogen $\mu$ lies about 0.054 % below the electron mass, which raises the polarizability at 2 eV by about 0.2 %, more than the error of the two-term series. Near $\omega_1$ the bound in (29) diverges, and the two-term form is no longer useful.

Numerical values quoted here were computed with a short program.
